# Joint fitting of chromia growth and evaporation constants from mass change

Twenty weighings spread over the first 20 h of a simulated chromia exposure fix the evaporation constant to 42 % and the growth constant to 14 %. The same number of weighings, with the same error of 0.02 mg/cm², spread over 1000 h fix them to 0.9 % and 1.9 %. Yet the correlation between the two fitted constants is 0.98 in both cases. The early fit is therefore not poor merely because the constants are correlated. The sensitivity matrix separates the causes.

## Model and conventions

A compact scale of thickness \(X\) grows by diffusion and loses oxide at a constant rate:

\[
\dot X=\frac{k}{X}-v,\qquad X(0)=0 .
\]

With this convention \(X^2=2kt\) when \(v=0\). Let \(\rho\) be the oxide mass per unit area and thickness, and \(f\) the oxygen mass fraction of Cr₂O₃.

Growth adds only oxygen to the specimen, because the chromium was already there. Evaporation as CrO₃, or as CrO₂(OH)₂ in moist gas, removes whole oxide; the extra oxygen and any hydrogen in the vapour come from the gas. The mass change per area \(W\) thus obeys \(\dot W=\rho(fk/X-v)\). Substituting \(k/X=\dot X+v\) and integrating,

\[
W=\rho\,[\,f(X+vt)-vt\,]=\rho\,[\,fX-(1-f)vt\,].
\]

The example uses round parameters: \(k=0.2\) µm²/h, \(v=0.01\) µm/h and an oxide density of 5.2 g/cm³. Hence \(\rho=0.520\) mg/cm² per µm and \(f=48/152=0.3158\). Reading errors are independent with standard deviation \(\sigma=0.02\) mg/cm². The \(n=20\) readings lie at the midpoints of equal intervals of \((0,T)\).

## Evaluating the thickness

Put \(X=(k/v)u\) and \(t=(k/v^2)s\). The rate equation becomes \(du/ds=(1-u)/u\), so

\[
s=\int_0^u\frac{u'\,du'}{1-u'}=-u-\ln(1-u).
\]

Exponentiation gives \((1-u)e^{u}=e^{-s}\). Multiplying by \(-e^{-1}\),

\[
-(1-u)\,e^{-(1-u)}=-e^{-1-s}
\quad\Rightarrow\quad u=1+\Lambda(-e^{-1-s}),
\]

where \(\Lambda\) is the Lambert function, defined by \(\Lambda(z)e^{\Lambda(z)}=z\). For \(v>0\), \(0<u<1\) and \(\Lambda=-(1-u)\) lies between −1 and 0, which selects the principal branch \(\Lambda_0\). For \(v<0\), \(u\) is negative and \(\Lambda<-1\), which selects \(\Lambda_{-1}\). Negative \(v\) has no meaning as evaporation, but a fit to noisy data can return it.

Near \(v=0\) a series is needed. Let \(q=v\sqrt{2t/k}\), so that \(s=q^2/2\), and expand the logarithm:

\[
\frac{q^2}{2}=\frac{u^2}{2}+\frac{u^3}{3}+\frac{u^4}{4}+\cdots .
\]

Insert \(u=q+aq^2+bq^3+\cdots\). The coefficient of \(q^3\) gives \(a+1/3=0\). That of \(q^4\) gives \(a^2/2+b+a+1/4=0\), hence \(b=1/36\). Two further orders, found in the same way, give

\[
X=\sqrt{2kt}\;g(q),\quad
g=1-\frac q3+\frac{q^2}{36}+\frac{q^3}{270}+\frac{q^4}{4320}+\cdots,
\]

because \((k/v)q=\sqrt{2kt}\). This form passes smoothly through \(v=0\).

Since \(\sqrt{2kt}\,q=2vt\), the first two terms of \(g\) give the early mass change

\[
W\simeq\rho\left[f\sqrt{2kt}-\left(1-\frac f3\right)vt\right].
\]

The coefficient of \(vt\) is the sum of \(1-f\), the direct term, and \(2f/3\), from the thinner scale. At 20 h the growth term is 0.4645 mg/cm² and the evaporation term 0.0931 mg/cm². Their difference, 0.371, is close to the full model's 0.372 mg/cm².

## Sensitivities

Write \(X=(k/v)u(s)\) with \(s=tv^2/k\). Then \(\partial s/\partial k=-s/k\), \(\partial s/\partial v=2s/v\), and \(t\dot X=(k/v)s\,du/ds\). The chain rule gives

\[
\frac{\partial X}{\partial k}=\frac{X-t\dot X}{k},\qquad
\frac{\partial X}{\partial v}=\frac{2t\dot X-X}{v}.
\]

The columns of the sensitivity matrix \(J\) are

\[
\frac{\partial W}{\partial k}=\rho f\frac{\partial X}{\partial k},\qquad
\frac{\partial W}{\partial v}=\rho\left[f\frac{\partial X}{\partial v}-(1-f)t\right].
\]

At small \(q\), differentiating the series gives \(\partial X/\partial v=2t\,g'(q)\), with no division by \(v\).

## Algorithm

The early form is linear in \(A=\rho f\sqrt{2k}\) and \(B=\rho(1-f/3)v\), so a linear regression supplies the starting values. Gauss–Newton steps then use the full model.

```
input t[1..n], W[1..n], sigma, rho, f
regress W on (sqrt(t), -t), giving A and B
stop if A <= 0                  # no growth is visible
k = (A/(rho*f))^2 / 2
v = B/(rho*(1-f/3))
repeat, up to an iteration limit:
    evaluate the model M and J at (k,v):
        series if |q| < 0.02, otherwise Lambert branch by sign of v
    r = W - M
    divide each column of J by its norm
    solve least squares J*d = r; undo the scaling of d
    if norm(J*d) < 1e-7 mg/cm^2: accept d and leave the loop
    halve d until k > 0 and the sum of squares does not rise
    (k,v) = (k,v) + d
report failure if the iteration limit was reached
recompute J
C = sigma^2 * inverse(J^T J)
S = J with its columns multiplied by k and v
report k, v, C and the singular values and vectors of S
```

Each model evaluation needs at most \(n\) Lambert values, and each iteration one two-column least-squares solution, so work and storage both grow as \(n\). Column scaling removes the arbitrary effect of units. It does not remove the near-parallelism of the columns, which belongs to the experiment.

## What early readings can determine

Use relative parameter changes, so that the columns are \(k\,\partial W/\partial k\) and \(v\,\partial W/\partial v\). From the early form they are \(a\sqrt t\) and \(-bt\), with

\[
a=\rho f\sqrt{k/2},\qquad b=\rho(1-f/3)v .
\]

For evenly spread readings, sums may be replaced by \(n\) times time averages. The averages of \(t\), \(t^{3/2}\) and \(t^2\) are \(T/2\), \(2T^{3/2}/5\) and \(T^2/3\). Thus

\[
J^{\mathsf T}J\simeq n
\begin{pmatrix}
a^2T/2&-2abT^{3/2}/5\\
-2abT^{3/2}/5&b^2T^2/3
\end{pmatrix}.
\]

Its determinant is \(n^2a^2b^2T^3(1/6-4/25)=n^2a^2b^2T^3/150\). The diagonal elements of \(\sigma^2(J^{\mathsf T}J)^{-1}\) are therefore \(50\sigma^2/(na^2T)\) and \(75\sigma^2/(nb^2T^2)\). Taking square roots,

\[
\frac{\mathrm{sd}(k)}{k}\simeq\frac{10\,\sigma}{\sqrt n\,\rho f\sqrt{kT}},
\qquad
\frac{\mathrm{sd}(v)}{v}\simeq\frac{5\sqrt3\,\sigma}{\sqrt n\,\rho(1-f/3)vT}.
\]

For \(T=20\) h,

\[
\frac{\mathrm{sd}(v)}{v}\simeq\frac{8.66\times0.02}{4.47\times0.0931}=0.416,
\]

and the same substitution gives 13.6 % for \(k\).

Two factors make up the result for \(v\). If \(k\) were known, its variance would be \(3\sigma^2/(nb^2T^2)\). The joint fit has 25 times this variance, so it inflates the error fivefold. Equivalently, the squared cosine between the columns is \((4/25)/(1/6)=24/25\). Because one column is positive and the other negative, the fitted constants have correlation \(+\sqrt{24/25}=0.98\): a larger \(k\) can be offset by a larger \(v\).

The other factor is the signal \(bT\), which grows in proportion to time. Early data do not make \(v\) unidentifiable in principle, since \(\sqrt t\) and \(t\) are different functions. They determine it poorly when \(bT\) is not large compared with \(5\sqrt3\,\sigma/\sqrt n\).

The singular values of the relative sensitivity matrix for the 20 h run are 0.771 and 0.0455 mg/cm². The weak direction in relative \((k,v)\) changes is \((0.305,0.952)\), mainly evaporation. A 10 % move along it alters the 20 predictions by a root-mean-square amount of only \(0.1\times0.0455/\sqrt{20}=0.001\) mg/cm² in the linear approximation. That is one twentieth of the error of a single reading.

## Comparing schedules

Synthetic readings were made by integrating the rate equations numerically and adding Gaussian errors. For each schedule 1500 data sets were fitted. The table gives relative standard deviations from the sensitivity matrix, with those of the repeated fits in parentheses. The number of readings and \(\sigma\) are held fixed.

| Schedule | \(k\), % | \(v\), % | Inflation for \(v\) |
|---|---:|---:|---:|
| 20 within 20 h | 13.6 (13.6) | 41.9 (42.0) | 5.0 |
| 20 within 1000 h | 1.9 (1.9) | 0.86 (0.84) | 4.9 |
| 19 early, 1 at 1000 h | 3.2 (3.2) | 1.26 (1.25) | 2.8 |

The long run keeps nearly the whole fivefold inflation. Its advantage is the larger evaporation signal. If errors stayed independent, about 48,000 readings within 20 h would be needed to match its precision in \(v\). Moving one early reading to 1000 h recovers most of the benefit, but that design rests heavily on a single weighing.

One early data set gave \(k=0.173\pm0.025\) µm²/h and \(v=0.0053\pm0.0042\) µm/h. Both estimates are low, as the positive correlation favours. Of the early fits, 0.7 % returned \(v\le0\).

Knowing \(k\) independently also helps: repeated early fits with \(k\) fixed at its true value had an 8.5 % spread in \(v\). The fixed value must be accurate, however. If it is too high by a fraction \(\delta\), the least-squares shift \(\epsilon\) of \(v\) follows from projecting \(\delta a\sqrt t\) on \(bt\):

\[
\epsilon=\delta\,\frac ab\,\frac{2T^{3/2}/5}{T^2/3}
=\frac{6a}{5b\sqrt T}\,\delta .
\]

At 20 h, \(a\sqrt T\) is half the growth term, or 0.232 mg/cm², so \(\epsilon=1.2(0.232/0.0931)\delta\approx3\delta\).

## Choosing the duration

At fixed \(n\), the early law predicts 10 % precision in \(v\) after \(20\times41.6/10=83\) h. If readings are instead taken at a fixed rate, \(n\propto T\) and the relative error falls as \(T^{-3/2}\). Both uses need a preliminary guess of \(v\).

Equating the two relative errors gives

\[
T=\frac34\left(\frac{f}{1-f/3}\right)^2\frac{k}{v^2}=187\ \text{h}.
\]

The full sensitivity matrix puts this crossing at 192 h; for longer runs \(v\) is the better determined constant. For comparison, \(\dot W=0\) requires \(X=fk/v\), so the mass maximum occurs at \(s=-f-\ln(1-f)=0.0637\), or 127 h. The 20 h run ends well before this turn.

The early laws remain useful at 1000 h, half of \(k/v^2=2000\) h. They predict \(41.6/50=0.83\) % for \(v\), against 0.86 % from the full matrix. The first omitted term in \(W\) is only \(q^2/36\) of the growth term, and \(q=1\) there.

For \(t\gg k/v^2\) the thickness approaches \(k/v\), and

\[
W\to\rho\left[f\frac kv-(1-f)vt\right].
\]

The slope then supplies \(v\) and the intercept supplies \(k/v\). For evenly spaced readings in this regime, the variance of time is \(T^2/12\), whence

\[
\frac{\mathrm{sd}(v)}v\simeq\frac{\sqrt{12}\,\sigma}{\sqrt n\,\rho(1-f)vT}.
\]

The intercept error tends to \(2\sigma/\sqrt n\), independent of \(T\). At fixed \(n\), the relative error of \(k\) therefore levels off at \(2\sigma v/(\sqrt n\,\rho fk)\), while that of \(v\) continues to fall. These limits are approached slowly when the readings span \((0,T)\). The plateau for \(k\) is 0.27 %, but the full matrix gives 0.56 % at \(10^4\) h and 0.29 % at \(10^5\) h; at \(10^4\) h the formula for \(v\) gives 0.044 % against 0.066 %. The sheet considered in the last section would have lost all its chromium after about \(5\times10^4\) h, so the plateau is a property of the model rather than of a feasible exposure.

## Numerical stability

In \(2t\dot X-X\), two terms near \(\sqrt{2kt}\) leave a difference of about \(-q\sqrt{2kt}/3\). The Lambert evaluation adds its own loss: since \(s\simeq u^2/2\), a rounding error \(\varepsilon\) in \(s\) changes \(u\) by about \(\varepsilon/u\), a relative error \(\varepsilon/q^2\). Together they give a relative derivative error of order \(\varepsilon/q^3\), which motivates the series below \(|q|=0.02\).

Fitting \(\ln v\) would exclude \(v\le0\). A data set whose best value is negative would then drive \(\ln v\) towards minus infinity. Fitting \(v\) itself keeps that outcome visible as a sign of insufficient information. A trial step that produces a non-finite model value should be halved like any other rejected step.

## Systematic errors

The covariance describes independent reading errors and nothing else. Noise-free refits show how other errors enter.

A constant offset \(c\), such as an error in the balance zero or the buoyancy correction, is fitted by \(\alpha\sqrt t+\beta t\). With \(T=1\) the normal equations are \(\alpha/2+2\beta/5=2c/3\) and \(2\alpha/5+\beta/3=c/2\), so \(\beta=-2.5c\). Since the model contains \(-bt\), the relative bias of \(v\) is \(+2.5c/(bT)\). For \(c=0.02\) mg/cm² this is 54 % at 20 h; the full refit gives 55 %, and only 1.1 % for the 1000 h run. Scale grown during heating is not such an offset. It sets \(X(0)=X_0\), so that early on \(X\simeq\sqrt{X_0^2+2kt}\). If the balance was zeroed cold, the excess mass is only about \(\rho fX_0^2/(2\sqrt{2kt})\) and decays with time; if it was zeroed at temperature, the offset is close to \(-\rho fX_0\) and the bias of \(v\) is negative.

A steady balance drift \(d\) changes the coefficient of \(t\) directly. Its early relative bias, \(-d/b\), does not depend on \(T\). A drift of 0.1 µg/cm² per hour biases \(v\) by −2.2 % in the short run and −2.3 % in the long one. In the latter it exceeds the statistical error.

A growth constant that falls with time, as grain coarsening may cause, imitates evaporation; the power law used here is an illustration, not a derived coarsening model. Multiplying \(k\) by \((1+t/20\,\text{h})^{-0.15}\) biases \(v\) by +20 % in the early fit, with a root-mean-square misfit of 0.0002 mg/cm², far below the noise. The long fit is biased by +12.5 %, with a misfit of 0.009 mg/cm². This adds about \(20(0.009/0.02)^2\approx4\) to a normalized residual sum whose expected value is 18 and standard deviation 6. A chi-square test at the 5 % level would flag this in only about 17 % of long runs. Fitting the exponent as a third parameter is more sensitive, giving \(0.15\pm0.07\), but that is only about two standard deviations. Even the long run need not reveal the wrong growth law.

## Relation to real exposures

The parameters correspond to a parabolic constant \(W^2/t=2k(\rho f)^2=3.0\times10^{-12}\) g²/cm⁴/s without evaporation, and an oxide loss of 0.0052 mg/cm² per hour. The first is a rough value for a chromia-forming alloy near 1000 °C. The second is a high loss rate, nearer to that in fast, moist gas; in dry oxygen at atmospheric pressure the loss is typically several times to tens of times smaller. Because the early relative error of \(v\) varies as \(1/v\), short runs then determine it even less well. Real values vary widely with alloy and gas. In particular, \(v\) depends on gas flow and water vapour, so a fitted value belongs to its exposure conditions. With rough activation energies of 250 kJ/mol for growth and 200 kJ/mol for evaporation as CrO₃, a 3 K error at 1273 K changes \(k\) by 5.7 % and \(v\) by 4.5 %; evaporation as CrO₂(OH)₂ depends much less on temperature. For a 2 mm sheet of density 7.8 g/cm³ containing 25 wt% chromium, oxidized on both faces, the model uses 4.4 % of the chromium in 1000 h, though depletion near the surface is greater. Cooling is a more serious threat. For modulus \(E=250\) GPa, Poisson ratio \(\nu=0.3\), expansion mismatch \(\Delta\alpha=5\times10^{-6}\) K⁻¹ and cooling \(\Delta T=975\) K, the unrelaxed elastic energy \(E(\Delta\alpha\Delta T)^2X/(1-\nu)\) of the 14 µm scale is 119 J/m². This is enough to make spallation a concern, and lost flakes would be counted as evaporation. The long schedule therefore presumes weighing at temperature and a balance whose drift has been measured.
